# Mobility of a degenerate electron gas with charged impurities (Dingle formula)

## 1. Result and conventions

Electrons carry charge $-e$, with $e>0$. They fill one isotropic parabolic band, $E=\hbar^2k^2/2m$, with two spin states. SI units hold. $\varepsilon$ is the full static permittivity of the lattice, without the free electrons. There are $N$ impurities per volume, each of charge $Ze$, and $n$ free electrons per volume. The mobility $\mu>0$ is defined by the drift velocity $\mathbf u=-\mu\boldsymbol{\mathcal E}$ in the field $\boldsymbol{\mathcal E}$.

For $k_BT\ll E_F$,

$$\boxed{\;\mu=\frac{3\,\varepsilon^2h^3}{Z^2e^3m^2}\,\frac{n}{N\,L(b)},\qquad L(b)=\ln(1+b)-\frac{b}{1+b}\;}$$

$$b=\pi k_Fa_B,\qquad k_F=(3\pi^2n)^{1/3},\qquad a_B=\frac{4\pi\varepsilon\hbar^2}{me^2}.$$

Here $h=2\pi\hbar$, and $a_B$ is the Bohr radius scaled to the crystal.

**Model system.** A contact layer of La-doped BaSnO$_3$ has $n=$ 10²⁰ cm$^{-3}$, thickness $t=$ 20 nm and temperature $T=$ 300 K. The model assumes $m=$ 0.2 $m_e$, $\varepsilon=$ 20 $\varepsilon_0$ and donors of charge number $Z=$ 1, all ionised and without compensation, so that $n=ZN$. Section 6 evaluates this model.

The density of states at the Fermi level, both spins together, serves both derivations:

$$g=\frac{mk_F}{\pi^2\hbar^2}.$$

## 2. Derivation I: Boltzmann equation

**Screened potential.** Let $\phi(\mathbf r)$ be the electrostatic potential around one impurity. In the Thomas–Fermi picture the electrochemical potential is uniform, so a weak, slowly varying $\phi$ raises the local electron density by $\delta n=g\,e\phi$. Poisson's equation becomes

$$\varepsilon\nabla^2\phi=e^2g\,\phi-Ze\,\delta(\mathbf r).$$

Its Fourier transform gives the potential energy of an electron:

$$V(q)=-e\phi(q)=-\frac{Ze^2}{\varepsilon(q^2+q_s^2)},\qquad q_s^2=\frac{e^2g}{\varepsilon}=\frac{4k_F}{\pi a_B}.$$

**Transition rate.** In a volume $\Omega$ the matrix element between plane waves is $\Omega^{-1}V(q)\sum_j e^{-i\mathbf q\cdot\mathbf R_j}$, with $\mathbf q=\mathbf k'-\mathbf k$. For uncorrelated positions $\mathbf R_j$ the mean square of the sum is $N\Omega$ when $\mathbf q\neq0$. The golden rule then gives

$$W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{N}{\Omega}|V(q)|^2\,\delta(E_{\mathbf k'}-E_{\mathbf k}).$$

**Linearised equation.** Write $f=f_0(E)+\delta f$, with $f_0$ the Fermi function. In a steady, uniform state, to first order in the field,

$$-e\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,(\delta f_{\mathbf k'}-\delta f_{\mathbf k}).$$

The Pauli factors cancel, since $f'(1-f)-f(1-f')=f'-f$ and $W$ is symmetric. Try

$$\delta f=e\,\tau(E)\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}.$$

The collisions conserve $E$, and $W$ depends on the angle $\theta$ between $\mathbf k$ and $\mathbf k'$. Averaging $\mathbf v'$ over the azimuth about $\mathbf k$ leaves $\mathbf v\cos\theta$. The right side is therefore $-\delta f/\tau$, and the trial form solves the equation if

$$\frac1\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta).$$

**The angular integral.** Scattering keeps the spin, so the final states have density $g/2$ at the Fermi level. With $c=\cos\theta$ and $q^2=2k_F^2(1-c)$,

$$\frac1{\tau_F}=\frac{2\pi}{\hbar}N\,\frac g2\cdot\frac12\left(\frac{Ze^2}{\varepsilon}\right)^2\int_{-1}^{1}\frac{(1-c)\,dc}{[2k_F^2(1-c)+q_s^2]^2}.$$

Substitute $x=2k_F^2(1-c)/q_s^2$. The upper limit is $b=4k_F^2/q_s^2=\pi k_Fa_B$, and the integral becomes

$$\frac{1}{4k_F^4}\int_0^b\frac{x\,dx}{(1+x)^2}=\frac{L(b)}{4k_F^4}.$$

Inserting $g$ gives

$$\frac1{\tau_F}=\frac{Z^2e^4mN}{8\pi\varepsilon^2\hbar^3k_F^3}\,L(b).$$

**Current.** The current density is $\mathbf j=-2e\int\mathbf v\,\delta f\,d^3k/(2\pi)^3$. The angular average of $v_iv_j$ is $v^2\delta_{ij}/3$, so the conductivity is

$$\sigma=\frac{e^2}{3}\int g(E)\,v^2\,\tau(E)\left(-\frac{\partial f_0}{\partial E}\right)dE.$$

For $k_BT\ll E_F$ the bracket acts as $\delta(E-E_F)$. With $v_F=\hbar k_F/m$,

$$\tfrac13\,g\,v_F^2=\frac{k_F^3}{3\pi^2m}=\frac nm,\qquad \sigma=\frac{ne^2\tau_F}{m},\qquad \mu=\frac{\sigma}{ne}=\frac{e\tau_F}{m}.$$

Insert $\tau_F$ and $k_F^3=3\pi^2n$:

$$\mu=\frac{24\pi^3\varepsilon^2\hbar^3n}{Z^2e^3m^2N\,L(b)}=\frac{3\varepsilon^2h^3n}{Z^2e^3m^2N\,L(b)}.\qquad\blacksquare$$

## 3. Derivation II: friction on a charge moving through the gas

No relaxation time and no collision integral appear here. The electrons are taken to drift as a rigid Fermi sphere with velocity $\mathbf u$. In the frame that moves with them the gas is in equilibrium, and the impurities pass through it with velocity $\mathbf w=-\mathbf u$. Each impurity polarises the gas, and the polarisation pulls it back.

**Potential of the moving charge.** The charge density $Ze\,\delta(\mathbf r-\mathbf wt)$ has Fourier components $Ze\,e^{i\mathbf q\cdot\mathbf r-i\omega t}$ with $\omega=\mathbf q\cdot\mathbf w$. Let the gas respond to a potential energy $U$ with $\delta n=\chi_0U$, where $U=-e\phi$ contains the total potential. Poisson's equation gives

$$\phi(\mathbf q,\omega)=\frac{Ze}{\varepsilon q^2\kappa(q,\omega)},\qquad \kappa=1-\frac{e^2}{\varepsilon q^2}\chi_0.$$

**Force.** The force on the impurity is $-Ze\nabla\phi$ at $\mathbf r=\mathbf wt$. The real part of $1/\kappa$ is even under $\mathbf q\to-\mathbf q$ and cancels against the odd factor $\mathbf q$. The imaginary part is odd and survives:

$$\mathbf F=\frac{Z^2e^2}{\varepsilon}\int\frac{d^3q}{(2\pi)^3}\,\frac{\mathbf q}{q^2}\,\operatorname{Im}\frac{1}{\kappa(q,\mathbf q\cdot\mathbf w)}.$$

**Response of the gas.** First-order perturbation theory gives the Lindhard form

$$\chi_0(q,\omega)=2\int\frac{d^3k}{(2\pi)^3}\,\frac{f_0(E_{\mathbf k})-f_0(E_{\mathbf k+\mathbf q})}{\hbar\omega+E_{\mathbf k}-E_{\mathbf k+\mathbf q}+i0^+}.$$

*Static part.* For $\omega=0$ and $q\to0$ the quotient tends to $\partial f_0/\partial E$, so $\chi_0\to-g$. Using this value at all $q$ gives $\kappa(q,0)=1+q_s^2/q^2$ with $q_s^2=e^2g/\varepsilon$.

*Dissipative part.* The imaginary part counts electron–hole pairs of energy $\hbar\omega$. For small $\omega>0$ and $k_BT\ll E_F$, the difference of Fermi functions is $\hbar\omega\,\delta(E_{\mathbf k}-E_F)$ to first order. Hence

$$\operatorname{Im}\chi_0=-2\pi\hbar\omega\int\frac{d^3k}{(2\pi)^3}\,\delta(E_{\mathbf k}-E_F)\,\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}).$$

The first delta function contributes the one-spin density of states $g/2$. The second has the argument $\hbar^2(2k_Fqc+q^2)/2m$, where $c$ is now the cosine between $\mathbf k$ and $\mathbf q$. Its angular average is $m/(2\hbar^2k_Fq)$ for $q<2k_F$ and zero for $q>2k_F$. Therefore

$$\operatorname{Im}\chi_0=-\frac{m^2\omega}{2\pi\hbar^3q},\qquad \operatorname{Im}\kappa=\frac{e^2m^2\omega}{2\pi\varepsilon\hbar^3q^3}\qquad(q<2k_F).$$

The Fermi wave number has dropped out, apart from the cut-off at $2k_F$.

**Friction coefficient.** To first order in $\mathbf w$,

$$\operatorname{Im}\frac1\kappa=-\frac{\operatorname{Im}\kappa}{\kappa(q,0)^2}=-\frac{e^2m^2\,(\mathbf q\cdot\mathbf w)}{2\pi\varepsilon\hbar^3q^3}\,\frac{q^4}{(q^2+q_s^2)^2}.$$

The angular average of $\mathbf q(\mathbf q\cdot\mathbf w)$ is $q^2\mathbf w/3$, and $d^3q/(2\pi)^3$ becomes $q^2dq/2\pi^2$. So $\mathbf F=-\zeta\mathbf w$ with

$$\zeta=\frac{Z^2e^4m^2}{12\pi^3\varepsilon^2\hbar^3}\int_0^{2k_F}\frac{q^3\,dq}{(q^2+q_s^2)^2}.$$

With $x=q^2/q_s^2$ the integral is $\tfrac12L(b)$, where again $b=4k_F^2/q_s^2$. Since $24\pi^3\hbar^3=3h^3$,

$$\zeta=\frac{Z^2e^4m^2}{3\varepsilon^2h^3}\,L(b).$$

**Force balance.** The interaction between an impurity and the electrons depends on their separations, so the gas feels the opposite force. Each impurity exerts $-\mathbf F=\zeta\mathbf w=-\zeta\mathbf u$ on the electrons. In the steady state, per volume,

$$-ne\boldsymbol{\mathcal E}-N\zeta\mathbf u=0\quad\Rightarrow\quad \mu=\frac{ne}{N\zeta}=\frac{3\varepsilon^2h^3n}{Z^2e^3m^2N\,L(b)}.\qquad\blacksquare$$

Comparison with $\mu=e\tau_F/m$ gives $\zeta=nm/(N\tau_F)$. 

## 4. What each route assumes

**Both routes**

- one isotropic parabolic band, and $k_BT\ll E_F$;
- a static, local lattice permittivity $\varepsilon$;
- Thomas–Fermi screening for momentum transfers up to $2k_F$;
- impurities that act independently, with rates or forces of second order in $Z$;
- a weak field, and no other scattering mechanism.

**What differs**

| | Route I | Route II |
|---|---|---|
| Distribution | solved for | rigidly shifted Fermi sphere |
| Scattering | golden rule, elastic, in the crystal frame | linear response, in the frame of the gas |
| Source of resistance | decay of $\delta f$ through scattering, weighted by $1-\cos\theta$ | creation of electron–hole pairs |
| Condition for a steady state | drift term equals collision term | total force on the gas is zero |
| Positions of impurities | uncorrelated, so that squares add | uncorrelated, so that forces add |

Route I confirms the premise of route II. A sphere shifted by $m\mathbf u/\hbar$ has $\delta f=-m\,\mathbf v\cdot\mathbf u\,\partial f_0/\partial E$ to first order. This equals the solution of route I at the Fermi surface when $\mathbf u=-e\tau_F\boldsymbol{\mathcal E}/m$.

## 5. Consequences

**Temperature.** The formula contains no $T$. The mobility is independent of $T$ as long as $n$, $N$, $m$ and $\varepsilon$ are, and $k_BT\ll E_F$.

**Charge.** Let all impurities be ionised donors of charge $Ze$, so that $n=ZN$. Then

$$\mu=\frac{3\varepsilon^2h^3}{Z\,e^3m^2L(b)}.$$

At fixed $n$, $b$ is fixed and $\mu\propto1/Z$. Doubly charged donors halve the mobility: their number halves, while each scatters four times as strongly.

**Compensation.** Let donors and acceptors be singly charged and fully ionised, with densities $N_D$ and $N_A=KN_D$. The sign of the charge drops out of $Z^2$, so both kinds scatter alike:

$$n=N_D-N_A,\qquad N=N_D+N_A,\qquad \frac nN=\frac{1-K}{1+K}.$$

At fixed $n$ the mobility is $(1-K)/(1+K)$ times its uncompensated value. At fixed $N_D$, $n$ falls with $K$, and so does $b\propto n^{1/3}$. Since $dL/db=b/(1+b)^2>0$, $L$ falls too, and the mobility drops by less than this factor.

**Density.** With $n=ZN$ and fixed $Z$, the density enters through $L$ alone:

$$\frac{d\ln\mu}{d\ln n}=-\frac{b^2}{3(1+b)^2L(b)}.$$

More doping lowers the mobility.

**Limit of small $b$.** Here $L\to b^2/2$. The rate of section 2 becomes

$$\frac1{\tau_F}\to\frac{\pi NZ^2}{\hbar g}.$$

The same follows directly from the golden rule. For $q_s\gg2k_F$ the potential is $|V|=Ze^2/\varepsilon q_s^2=Z/g$ at every angle, the average of $1-\cos\theta$ is 1, and $(2\pi/\hbar)N(g/2)(Z/g)^2$ is the stated rate. This checks the formula within second order in $Z$.

## 6. The doped-oxide model in numbers

All entries follow from the inputs of the model in section 1. They belong to the model.

| Quantity | Value |
|---|---|
| $k_F$ | 1.44 nm$^{-1}$ |
| $E_F$ | 0.393 eV |
| $E_F/k_BT$ | 15.2 |
| $a_B$ | 5.29 nm |
| screening length $1/q_s$ | 1.70 nm |
| $b$ | 23.9 |
| $L(b)$ | 2.25 |
| $\tau_F$ | 1.01 × 10⁻¹³ s |
| $\mu$ | 889 cm$^2$ V$^{-1}$ s$^{-1}$ |
| mean free path $\ell=v_F\tau_F$ | 84.1 nm |
| $k_F\ell$ | 121 |
| $d\ln\mu/d\ln n$ | −0.136 |

$E_F$ exceeds $k_BT$ more than tenfold, and $k_F\ell$ is larger than ten.

**Sheet resistance.** If the layer has the bulk mobility of the model throughout its thickness,

$$R_s=\frac{1}{ne\mu t}=\text{35.1}\ \Omega\text{ per square}.$$

**Compensated layer.** Take an assumed $K=$ 0.2, with singly charged donors and acceptors.

- At the same $n$, the mobility is multiplied by 0.667 and becomes 593 cm$^2$ V$^{-1}$ s$^{-1}$. The sheet resistance rises to 52.6 $\Omega$ per square.
- At the same $N_D$, the mobility is multiplied by 0.688. The electron density also falls, by the factor $1-K$, so the sheet resistance becomes 63.8 $\Omega$ per square.